**Voltage drop across the middle region of a p-i-n diode**

A p-i-n diode has a lightly doped middle region from x = −d to x = +d, so that d is its half-width. The p⁺ region lies at x < −d and the n⁺ region at x > d. The forward current density J is positive along +x. The premises are:

- steady state in one dimension;
- high injection: the electron and hole densities are equal, n = p, and far above the doping;
- constant mobilities μₙ and μₚ, with the Einstein relation D = μU, where U = kT/q and q > 0 is the elementary charge;
- a net recombination rate n/τ with constant lifetime τ;
- no recombination in the end regions, so that holes alone carry the current at x = −d and electrons alone carry it at x = +d.

The abbreviations are b = μₙ/μₚ and B = (b − 1)/(b + 1), so that |B| < 1 and 4b/(b + 1)² = 1 − B². A prime denotes the derivative with respect to the argument. The drop across the middle region is Vₘ = ψ(−d) − ψ(d) = ∫ E dx from −d to d, with ψ the electrostatic potential and E = −ψ′ the field.

**Problem 1. Density equation and field**

Find the equation that n(x) obeys, and express E through J and n.

**Solution.** With n = p the two current densities are

Jₙ = qμₙ(nE + Un′),  Jₚ = qμₚ(nE − Un′).

Dividing each by its mobility and subtracting removes the field:

Jₙ/μₙ − Jₚ/μₚ = 2qUn′.

The steady continuity equations are Jₙ′ = qn/τ and Jₚ′ = −qn/τ. Differentiating the previous line and inserting them gives

(qn/τ)(1/μₙ + 1/μₚ) = 2qUn″.

Hence

n″ = n/Lₐ²,  Lₐ² = Dₐτ,  Dₐ = 2Uμₙμₚ/(μₙ + μₚ).

Here Dₐ is the ambipolar diffusion coefficient and Lₐ the ambipolar diffusion length. Adding the two currents instead gives J = q(μₙ + μₚ)nE + q(μₙ − μₚ)Un′. Solved for the field, this is

E = J/[q(μₙ + μₚ)n] − UB n′/n.

The first term is ohmic. The second arises from the unequal diffusion of electrons and holes.

**Problem 2. Carrier profile**

Solve for n(x) with the stated conditions at the two ends.

**Solution.** At x = d, Jₚ = 0 requires nE = Un′, and then J = Jₙ = 2qμₙUn′. At x = −d, Jₙ = 0 requires nE = −Un′, and then J = Jₚ = −2qμₚUn′. The boundary slopes are therefore

n′(d) = J/(2qμₙU),  n′(−d) = −J/(2qμₚU).

Insert n = A cosh(x/Lₐ) + C sinh(x/Lₐ), and write a = d/Lₐ. The difference and the sum of the two slope conditions give

A sinh a = (LₐJ/4qU)(1/μₙ + 1/μₚ) = LₐJ/(2qDₐ),
C cosh a = (LₐJ/4qU)(1/μₙ − 1/μₚ) = −B LₐJ/(2qDₐ).

Since Lₐ/Dₐ = τ/Lₐ, the profile in the variable u = x/Lₐ is

n = n₀ g(u),  n₀ = τJ/(2qLₐ),
g(u) = cosh u/sinh a − B sinh u/cosh a.

The density is proportional to J, while its shape g depends on a and b alone.

**Problem 3. The current cancels**

Show that the field does not depend on J, and reduce Vₘ to one remaining integral.

**Solution.** The coefficient of the ohmic term is

J/[q(μₙ + μₚ)n₀] = 2Lₐ/[τ(μₙ + μₚ)] = 2Dₐ/[Lₐ(μₙ + μₚ)] = (U/Lₐ)·4b/(b + 1)² = (U/Lₐ)(1 − B²).

With n′/n = g′/(Lₐg), the field becomes

E = (U/Lₐ) e(u),  e(u) = [(1 − B²) − B g′(u)]/g(u).

J has dropped out: a larger current is carried by a proportionally larger density in the same field. Integrating over x = Lₐu gives

Vₘ/U = (1 − B²) I − B ln[g(a)/g(−a)],  I = ∫ du/g(u) from −a to a.

The end values are g(±a) = coth a ∓ B tanh a. Multiplying both by tanh a turns the second term into

+B ln[(1 + B tanh² a)/(1 − B tanh² a)].

**Problem 4. The remaining integral**

Evaluate I and write down Vₘ.

**Solution.** Define φ by tanh φ = B tanh a, and let s = √(1 − B² tanh² a). Then cosh φ = 1/s and sinh φ = B tanh a/s, so the addition theorem gives

g(u) = (s/sinh a) cosh(u − φ).

An antiderivative of 1/cosh y is arctan(sinh y). Hence

I = (sinh a/s)[arctan sinh(a − φ) + arctan sinh(a + φ)].

The arguments simplify to

sinh(a ± φ) = (sinh a ± B tanh a cosh a)/s = (1 ± B) sinh a/s.

Both are positive, so the sum θ of the two arctangents lies between 0 and π. The tangent addition formula gives

tan θ = (2 sinh a/s)/[1 − (1 − B²) sinh² a/s²] = 2s sinh a/[s² − (1 − B²) sinh² a].

Because sinh² a − tanh² a = sinh² a tanh² a, the denominator equals 1 − s² sinh² a. The right side is then the tangent of 2 arctan(s sinh a), an angle that also lies between 0 and π. The two angles coincide, with both equal to π/2 where the denominator vanishes. Thus

I = 2(sinh a/s) arctan(s sinh a),

and the drop across the middle region is

**Vₘ = (kT/q){[8b/(b + 1)²](sinh a/s) arctan(s sinh a) + B ln[(1 + B tanh² a)/(1 − B tanh² a)]}.**

Under the stated premises it depends on temperature, b and a = d/Lₐ, and not on the current.

**Problem 5. Short and long middle regions**

Find the leading behaviour of Vₘ for a → 0 and for a → ∞.

**Solution.** For a → 0, s → 1 and arctan(s sinh a)/s → a to leading order. The first term in braces becomes 2(1 − B²)a². The logarithm becomes 2Ba², so the second term is 2B²a². The sum is free of b:

Vₘ → 2(kT/q)a².

For a → ∞, s → √(1 − B²), the arctangent tends to π/2 and sinh a grows as exp(a)/2. The logarithmic term stays bounded. Therefore

Vₘ → (π/2)(kT/q)√(1 − B²) exp(a),

in the sense that the ratio of the two sides tends to 1. For equal mobilities, b = 1, the full result is 2(kT/q) sinh a arctan(sinh a), and its long-region form is (π/2)(kT/q) exp(a).

**Problem 6. A fast silicon diode rated at 600 V**

A model silicon diode has d/Lₐ = 2 at T = 300 K. Its middle region is sized to block 600 V at an assumed mean field of 10 V/µm. The assumed mobilities are μₙ = 1200 cm²/(V s) and μₚ = 400 cm²/(V s), and the assumed donor density of the middle region is 10¹⁴ cm⁻³. Find the lifetime that the design implies and the drop Vₘ. Check high injection and neutrality at J = 100 A/cm².

**Solution.** *Geometry and lifetime.* The full width is 2d = 60.0 µm, so Lₐ = d/a = 15.0 µm. With Dₐ = 15.5 cm²/s, the lifetime is τ = Lₐ²/Dₐ = 145 ns.

*Voltage drop.* The mobilities give b = 3.00 and B = 0.500, and then s = 0.876. The thermal voltage is kT/q = 25.9 mV. The two parts of the result are

- arctangent term: 203 mV;
- logarithmic term: 13.0 mV.

Their sum is **Vₘ = 216 mV**. It lies between the short-region expression, 207 mV, and the long-region expression, 260 mV, both evaluated at the same a and b.

*High injection.* The form g = (s/sinh a) cosh(u − φ) has its minimum s/sinh a at u = φ, which lies inside the region because |tanh φ| < tanh a. The lowest density is therefore n₀s/sinh a = 7.29 × 10¹⁵ cm⁻³, which is 73 times the donor density.

*Neutrality.* By Gauss's law the net charge density is εE′, to be compared with qn. Since g″ = g, differentiating e(u) gives e′ = −B − e g′/g. Here |g′/g| = |tanh(u − φ)| < 1, and with B > 0 and g₁ = s/sinh a one has |e| < (1 − B²)/g₁ + B. Hence

|εE′|/(qn) < εU[2B + (1 − B²)/g₁]/(qLₐ²n₀g₁).

With the static dielectric constant 11.7 of silicon (compiled value, Ioffe Institute, 300 K), the right side is 4.2 × 10⁻⁵. The net charge is thus less than a thousandth of the charge of either carrier type.

*What injection achieves.* If electrons from the donors alone carried the same current through the same region, the ohmic drop would be 2dJ/(qμₙN) = 31.2 V, with N the donor density. Injection lowers this by a factor of 144.

*Price of the short lifetime.* Since Lₐ is proportional to √τ, a lifetime four times as long at the same width halves a to 1. The drop would then be 48.5 mV. In this model, shortening the lifetime from 580 ns to 145 ns raises the middle-region drop by a factor of 4.46.